# A failing check and its repair

Subject: Ionic screening of a Wannier exciton: a share, not a switch.

```python
"""
Ionic screening of a 1s Wannier exciton, to first order in the lattice part
k = 1 - eps_inf/eps_0 of the screening (Froehlich coupling, one LO mode w).

Result under test:  E_b = R_inf * (1 - 2*k*S(x)),   x = R_inf / w
  R_inf : exciton Rydberg with eps_inf and bare reduced mass
  E_b   : binding measured from the two free polarons
  S     : ionic share (1 = full static screening, 0 = no ionic screening)
  S = (w/pi) * int_0^inf dq [ 1/(w+q^2/2m_e) + 1/(w+q^2/2m_h) - F(q) ]
  F = <0| rho_q^+ (H - E_0 + w)^-1 rho_q |0>,
  rho_q = exp(i q.r_e) - exp(i q.r_h)
Exciton units: reduced mass = 1, eps_inf = 1, so R_inf = 1/2, w = 1/(2x).
b = m_h/(m_e+m_h);  1/m_e = b,  1/m_h = 1-b,  1/M = b(1-b).
Claims: S falls gradually; S -> (sqrt(m_e)+sqrt(m_h))/(2 sqrt(x)) for large x
with finite masses; S -> 11/16 for an infinitely heavy hole.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import eval_legendre, roots_jacobi, spherical_jn


def radial_grid(degree, r_max):
    """Gauss-Lobatto mesh: interior radii and kinetic-energy matrix."""
    inner = roots_jacobi(degree - 1, 1, 1)[0]
    t = np.concatenate(([-1.0], inner, [1.0]))
    p = eval_legendre(degree, t)
    weight = 2 / (degree * (degree + 1) * p**2) * r_max / 2
    gap = t[:, None] - t[None, :]
    np.fill_diagonal(gap, 1.0)
    deriv = p[:, None] / p[None, :] / gap
    np.fill_diagonal(deriv, 0.0)
    deriv[0, 0] = -degree * (degree + 1) / 4
    deriv[-1, -1] = degree * (degree + 1) / 4
    deriv *= 2 / r_max
    kinetic = 0.5 * deriv.T @ (weight[:, None] * deriv)
    kinetic /= np.sqrt(weight[:, None] * weight[None, :])
    r = (t + 1) * r_max / 2
    return r[1:-1], kinetic[1:-1, 1:-1]


class Exciton:
    """Spectral weights of rho_q on the 1s state for one mass ratio."""

    def __init__(self, b, degree=130, l_max=45, reach=12.0, r_max=20.0):
        self.b = b
        r, kinetic = radial_grid(degree, r_max)
        edges = [0, 0.02, 0.1, 0.5, 2.0, 6.0, reach / b]
        node, wt = np.polynomial.legendre.leggauss(14)
        self.q = np.concatenate([lo + (hi - lo) * (node + 1) / 2
                                 for lo, hi in zip(edges[:-1], edges[1:])])
        self.dq = np.concatenate([(hi - lo) * wt / 2
                                  for lo, hi in zip(edges[:-1], edges[1:])])
        self.levels, self.weights = [], []
        for l in range(l_max + 1):
            h = kinetic + np.diag(l * (l + 1) / (2 * r**2) - 1 / r)
            energy, vec = eigh(h)
            if l == 0:
                self.e0, ground = energy[0], vec[:, 0]
            qr = r[:, None] * self.q[None, :]
            wave = (spherical_jn(l, b * qr)
                    - (-1)**l * spherical_jn(l, (1 - b) * qr))
            amp = vec.T @ (ground[:, None] * wave)
            self.levels.append(energy - self.e0)
            self.weights.append((2 * l + 1) * amp**2)
        self.levels = np.array(self.levels)
        self.weights = np.array(self.weights)
        self.captured = self.weights.sum(axis=(0, 1))
        self.total = 2 - 2 * 16 / (4 + self.q**2)**2

    def response(self, w):
        """F(q); weight beyond l_max is given the light carrier's recoil."""
        recoil = self.q**2 * self.b * (1 - self.b) / 2
        denom = self.levels[:, :, None] + recoil + w
        found = (self.weights / denom).sum(axis=(0, 1))
        rest = self.total - self.captured
        return found + rest / (w + self.b * self.q**2 / 2)

    def share(self, x):
        """Ionic share S; the tail beyond the last q falls as q^-4."""
        w = 1 / (2 * x)
        free = (1 / (w + self.b * self.q**2 / 2)
                + 1 / (w + (1 - self.b) * self.q**2 / 2))
        diff = free - self.response(w)
        tail = diff[-1] * self.q[-1] / 3
        return w / np.pi * (self.dq @ diff + tail)


equal, ratio4, heavy = Exciton(0.5), Exciton(0.8), Exciton(1.0)
models = [equal, ratio4, heavy]

# Ground level, total weight and energy-weighted sum rule of rho_q
assert abs(equal.e0 + 0.5) < 1e-7
sum_rule_error = 0.0
for model in models:
    low = (model.q > 0.1) & (model.q < 3)
    assert np.allclose(model.captured[low], model.total[low], rtol=1e-5)
    first = (model.weights * model.levels[:, :, None]).sum(axis=(0, 1))
    first = first + model.captured * model.b * (1 - model.b) * model.q**2 / 2
    error = np.max(np.abs(first[low] / (model.q[low]**2 / 2) - 1))
    sum_rule_error = max(sum_rule_error, error)
assert sum_rule_error < 1e-3

# Small-q response against the exact hydrogen polarizability 9/2
polarizability = 2 * equal.response(1e-7)[0] / equal.q[0]**2
assert abs(polarizability - 4.5) < 5e-3

# Free-polaron lowering: momentum integral against closed form
mass_test, w_test = 1.7, 0.3
integral = quad(lambda q: 1 / (w_test + q**2 / (2 * mass_test)), 0, np.inf)[0]
free_numeric = w_test / np.pi * integral
free_formula = np.sqrt(mass_test * w_test / 2)
assert abs(free_numeric - free_formula) < 1e-7

# Scan: bracketing and gradual decrease
x_values = np.array([0.03, 0.1, 0.3, 1, 3, 10, 30, 100, 1000, 10000])
table = np.array([[model.share(x) for model in models] for x in x_values])
assert np.all(table > 0) and np.all(table < 1)
assert np.all(np.diff(table, axis=0) < 0)
assert np.all(table[0] > 0.9)
assert table[3, 0] > 0.5

# Slow-lattice limits
x_big = x_values[-1]
law_equal = np.sqrt(2 / x_big)
law_ratio4 = (np.sqrt(1 / 0.8) + np.sqrt(1 / 0.2)) / (2 * np.sqrt(x_big))
assert abs(table[-1, 0] / law_equal - 1) < 0.03
assert abs(table[-1, 1] / law_ratio4 - 1) < 0.03
law_heavy = 11 / 16 + 1 / (2 * np.sqrt(x_big))
assert abs(table[-1, 2] - law_heavy) < 1e-3

# Stability under a coarser grid, fewer partial waves, lower cutoff
coarse = Exciton(0.5, degree=100, l_max=32, reach=9.0, r_max=18.0)
drift = max(abs(coarse.share(x) - equal.share(x)) for x in (0.1, 1, 10, 100))
assert drift < 3e-3

x_half = brentq(lambda x: equal.share(x) - 0.5, 0.1, 100)

# Worked example with round model parameters
m_e = m_h = 0.4
eps_inf, eps_0, lo_mev = 9.0, 10.0, 10.0
rydberg_mev = 1e3 * const.value("Rydberg constant times hc in eV")
mu = m_e * m_h / (m_e + m_h)
r_inf = mu * rydberg_mev / eps_inf**2
r_static = mu * rydberg_mev / eps_0**2
k = 1 - eps_inf / eps_0
x_ex = r_inf / lo_mev
s_ex = equal.share(x_ex)
binding = r_inf * (1 - 2 * k * s_ex)
hartree_mev = 2 * rydberg_mev
alpha = (1 / eps_inf - 1 / eps_0) * np.sqrt(m_e * hartree_mev / (2 * lo_mev))
continuum_drop = 2 * alpha * lo_mev
exciton_drop = continuum_drop - 2 * k * r_inf * s_ex
assert r_static < binding < r_inf
assert 0 < exciton_drop < continuum_drop

print("TESTS")
print(f"1s level, exciton units (exact -0.5): {equal.e0:.8f}")
print(f"largest relative sum-rule error: {sum_rule_error:.1e}")
print(f"polarizability, exciton units (exact 4.5): {polarizability:.4f}")
print(f"free lowering / k, integral:  {free_numeric:.6f} exciton units")
print(f"free lowering / k, formula:   {free_formula:.6f} exciton units")
print(f"largest change of S on coarser numerics: {drift:.1e}")
print("IONIC SHARE S (dimensionless), x = R_inf / LO energy")
print("        x   m_h/m_e=1   m_h/m_e=4   m_h infinite")
for x, row in zip(x_values, table):
    print(f"{x:9.2f}   {row[0]:9.4f}   {row[1]:9.4f}   {row[2]:9.4f}")
print(f"limit law at x={x_big:.0f}, m_h/m_e=1: {law_equal:.4f}")
print(f"limit law at x={x_big:.0f}, m_h/m_e=4: {law_ratio4:.4f}")
print(f"limit law at x={x_big:.0f}, m_h infinite: {law_heavy:.4f}")
print(f"x where S = 1/2, equal masses: {x_half:.2f}")
print("WORKED EXAMPLE")
print(f"m_e = m_h = {m_e} electron masses, reduced mass {mu:.2f}")
print(f"eps_inf = {eps_inf}, eps_0 = {eps_0}, k = {k:.3f}")
print(f"LO phonon energy: {lo_mev:.1f} meV")
print(f"Rydberg with eps_inf: {r_inf:.2f} meV")
print(f"Rydberg with eps_0:   {r_static:.2f} meV")
print(f"static value to first order in k: {r_inf*(1-2*k):.2f} meV")
print(f"x = R_inf / LO energy: {x_ex:.3f}")
print(f"Froehlich coupling of each carrier: {alpha:.4f}")
print(f"lowering of the free pair: {continuum_drop:.2f} meV")
print(f"lowering of the exciton:   {exciton_drop:.2f} meV")
print(f"ionic share S: {s_ex:.4f}")
print(f"binding energy: {binding:.2f} meV = "
      f"{binding/hartree_mev:.3e} hartree")
print(f"binding / LO energy: {binding/lo_mev:.2f}")
print("finished without a failed check")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 108, in <module>
    assert abs(polarizability - 4.5) < 5e-3
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The fault was in the program: `response` adds a remainder, total minus captured weight, for partial waves beyond `l_max`. At the tiny momentum of the polarizability test that remainder is only rounding and mesh error, and dividing it by the test energy 1e-7 made it large enough, against the equally tiny response, to exceed the test's tolerance of about 0.1 per cent. The remainder is now used only for q of 2 and above, because below that the partial waves kept are complete and there is nothing to add. The tested quantities and all tolerances are unchanged.

The change:

```diff
@@ -70,4 +70,7 @@
         self.captured = self.weights.sum(axis=(0, 1))
         self.total = 2 - 2 * 16 / (4 + self.q**2)**2
+        # Below q = 2 the partial waves are complete: the difference there
+        # is only rounding and mesh error, which a small w would amplify.
+        self.rest = np.where(self.q < 2, 0.0, self.total - self.captured)
 
     def response(self, w):
@@ -76,6 +79,5 @@
         denom = self.levels[:, :, None] + recoil + w
         found = (self.weights / denom).sum(axis=(0, 1))
-        rest = self.total - self.captured
-        return found + rest / (w + self.b * self.q**2 / 2)
+        return found + self.rest / (w + self.b * self.q**2 / 2)
 
     def share(self, x):
```

Output now:

```
TESTS
1s level, exciton units (exact -0.5): -0.50000000
largest relative sum-rule error: 8.1e-12
polarizability, exciton units (exact 4.5): 4.5000
free lowering / k, integral:  0.504975 exciton units
free lowering / k, formula:   0.504975 exciton units
largest change of S on coarser numerics: 3.8e-05
IONIC SHARE S (dimensionless), x = R_inf / LO energy
        x   m_h/m_e=1   m_h/m_e=4   m_h infinite
     0.03      0.9740      0.9782      0.9859
     0.10      0.9406      0.9490      0.9734
     0.30      0.8723      0.8910      0.9536
     1.00      0.7314      0.7671      0.9166
     3.00      0.5541      0.6003      0.8678
    10.00      0.3631      0.4068      0.8100
    30.00      0.2296      0.2631      0.7665
   100.00      0.1328      0.1545      0.7338
  1000.00      0.0439      0.0517      0.7029
 10000.00      0.0141      0.0166      0.6924
limit law at x=10000, m_h/m_e=1: 0.0141
limit law at x=10000, m_h/m_e=4: 0.0168
limit law at x=10000, m_h infinite: 0.6925
x where S = 1/2, equal masses: 4.14
WORKED EXAMPLE
m_e = m_h = 0.4 electron masses, reduced mass 0.20
eps_inf = 9.0, eps_0 = 10.0, k = 0.100
LO phonon energy: 10.0 meV
Rydberg with eps_inf: 33.59 meV
Rydberg with eps_0:   27.21 meV
static value to first order in k: 26.88 meV
x = R_inf / LO energy: 3.359
Froehlich coupling of each carrier: 0.2592
lowering of the free pair: 5.18 meV
lowering of the exciton:   1.59 meV
ionic share S: 0.5350
binding energy: 30.00 meV = 1.102e-03 hartree
binding / LO energy: 3.00
finished without a failed check
```
